# Potential Growth and Charge Compensation in Polar Oxide Slabs: a numerical check

```python
"""Polar slab: potential growth and the charge that cancels it.

Result under test: n pairs of planes (+sigma, -sigma), spacing r1 inside a pair
and r2 between pairs, repeat c = r1 + r2, relative permittivity eps_r, with
end charges -q (positive end) and +q (negative end), have the potential drop
    V = [n*sigma*r1 - q*(n*c - r2)] / (eps0*eps_r).
Its growth with n vanishes only at q = sigma*r1/c, for any eps_r.
If moving charge between the ends costs an energy gap, transfer starts when
e*V reaches that gap. SI units are used internally.
"""
import math
import numpy as np
from scipy.constants import e, epsilon_0 as eps0, hbar, m_e, k as k_B
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs: LaAlO3 film on SrTiO3(001)
a = 0.39e-9            # in-plane lattice constant
c = 0.38e-9            # film repeat length
eps_film = 24.0        # static relative permittivity of the film
gap_V = 3.2            # transfer cost divided by e
sigma = e / a**2       # formal charge density of one plane
DIV = 8                # grid intervals per repeat length
h = c / DIV


def poisson_slab(n, k1, eps_r, q=0.0, outset=0):
    """Finite-volume Poisson solution; r1 = k1*h, end charges moved out by outset*h."""
    pad = 12
    last = pad + (n - 1) * DIV + k1
    size = last + pad + 1
    charge = np.zeros(size)
    for j in range(n):
        charge[pad + j * DIV] += sigma
        charge[pad + j * DIV + k1] -= sigma
    charge[pad - outset] -= q
    charge[last + outset] += q
    eps = np.ones(size - 1)
    eps[pad:last] = eps_r
    link = eps0 * eps / h
    band = np.zeros((3, size))
    band[1, :-1] += link
    band[1, 1:] += link
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1, 0], band[0, 1] = 1.0, 0.0      # potential zero at the left edge
    rhs = charge.copy()
    rhs[0] = 0.0
    phi = solve_banded((1, 1), band, rhs)
    field = -np.diff(phi) / h
    return phi[0] - phi[-1], field, eps


def drop_formula(n, r1, eps_r, q=0.0):
    return (n * sigma * r1 - q * (n * c - (c - r1))) / (eps0 * eps_r)


# Test: potential, growth and cancelling charge from the Poisson solver
for k1 in (2, 4, 6):
    r1 = k1 * h
    for eps_r in (1.0, 5.0, eps_film):
        for n in (1, 3, 20):
            for q in (0.0, 0.3 * sigma, sigma * r1 / c):
                v, field, _ = poisson_slab(n, k1, eps_r, q)
                assert abs(v - drop_formula(n, r1, eps_r, q)) < 1e-7
                assert abs(field[0]) < 1e-6 * sigma / eps0
        for outset in (0, 5):
            def growth(q):
                return (poisson_slab(9, k1, eps_r, q, outset)[0]
                        - poisson_slab(8, k1, eps_r, q, outset)[0])
            q_root = brentq(growth, 0.0, sigma)
            assert abs(q_root / sigma - r1 / c) < 1e-7
        q_star = sigma * r1 / c
        step = sigma * r1 * (c - r1) / (c * eps0 * eps_r)
        assert abs(poisson_slab(40, k1, eps_r, q_star)[0] - step) < 1e-7
        shift = (poisson_slab(6, k1, eps_r, q_star, 5)[0]
                 - poisson_slab(6, k1, eps_r, q_star, 0)[0])
        assert abs(shift + 2 * q_star * 5 * h / eps0) < 1e-7


# Test: direct sum over point ions, smooth lateral cutoff removed by extrapolation
def point_ion_drop(n, width):
    """Potential below minus above an unscreened slab; width is in units of a."""
    ions = [(3, 0.0, 0.0, 0.0), (-2, 0.5, 0.5, 0.0),
            (3, 0.5, 0.5, 0.5), (-2, 0.5, 0.0, 0.5), (-2, 0.0, 0.5, 0.5)]
    ratio = c / a
    z_low, z_high = -2.0, (n - 0.5) * ratio + 2.0
    cells = np.arange(-5 * width, 5 * width + 1)
    total = 0.0
    for charge, x, y, z in ions:
        dx, dy = cells + x, cells + y
        weight_x = np.exp(-dx**2 / (2 * width**2))
        weight_y = np.exp(-dy**2 / (2 * width**2))
        rho2 = dx[:, None]**2 + dy[None, :]**2
        for j in range(n):
            height = (z + j) * ratio
            for z_obs, sign in ((z_low, 1), (z_high, -1)):
                inverse = 1 / np.sqrt(rho2 + (z_obs - height)**2)
                total += sign * charge * (weight_x @ inverse @ weight_y)
    return total * e / (4 * math.pi * eps0 * a)


ion_drop = {}
for n in (1, 2):
    v1, v2, v4 = (point_ion_drop(n, w) for w in (30, 60, 120))
    ion_drop[n] = (4 * (2 * v4 - v2) - (2 * v2 - v1)) / 3
    assert abs(ion_drop[n] / drop_formula(n, c / 2, 1.0) - 1) < 1e-3


# Test: planes on anharmonic springs, a response that is not linear
def spring_drop(n, q):
    charges = sigma * np.array([1.0, -1.0] * n)
    charges[0] -= q
    charges[-1] += q
    sites = np.arange(2 * n) * c / 2
    scale = 0.1 * c
    stiffness = sigma**2 / (2 * eps0 * scale)
    moved = []
    for j, site in enumerate(sites):
        local = (charges[:j].sum() - charges[j + 1:].sum()) / (2 * eps0)
        force = charges[j] * local
        u = brentq(lambda t: stiffness * scale * (t + t**3) - force, -5, 5)
        moved.append(site + u * scale)
    assert np.all(np.diff(moved) > 0)
    return -np.dot(charges, moved) / eps0


def spring_growth(q):
    return spring_drop(9, q) - spring_drop(8, q)


bare_growth = sigma * c / 2 / eps0
spring_ratio = spring_growth(0.0) / bare_growth
assert 0.1 < spring_ratio < 0.95
assert abs(spring_growth(sigma / 2)) < 1e-7 * bare_growth
assert spring_growth(0.45 * sigma) > 0 > spring_growth(0.55 * sigma)

# Electron transfer from the film surface to the interface
mass = 0.7 * m_e       # rough electron mass in the interface gas
fill_length = eps0 * eps_film * math.pi * hbar**2 / (mass * e**2)


def transferred(n, extra_length=0.0):
    top = n * sigma * c / 2 - eps0 * eps_film * gap_V
    return max(0.0, top / (n * c - c / 2 + extra_length))


# Test: minimize field energy plus transfer cost, without and with band filling
for n in (2, 3, 4, 6, 20):
    for filling in (False, True):
        def energy(x):
            q = x * sigma
            _, field, eps = poisson_slab(n, DIV // 2, eps_film, q)
            kinetic = math.pi * hbar**2 / (2 * mass) * (q / e)**2
            return (0.5 * eps0 * np.sum(eps * field**2) * h + q * gap_V
                    + (kinetic if filling else 0.0))
        best = minimize_scalar(energy, bounds=(0, 1), method="bounded",
                               options={"xatol": 1e-9})
        expected = transferred(n, fill_length if filling else 0.0) / sigma
        assert abs(best.x - expected) < 1e-5

# Worked example
q_star = sigma / 2
per_cell = drop_formula(1, c / 2, eps_film)
field_mean = per_cell / c
onset = gap_V / per_cell
n_on = math.floor(onset) + 1
q_on = transferred(n_on)
q_on_fill = transferred(n_on, fill_length)
print("INPUTS (rough typical values, LaAlO3 on SrTiO3)")
print(f"in-plane lattice constant a = {a*1e9:.2f} nm")
print(f"repeat length c = {c*1e9:.2f} nm; R1 = R2 = {c/2*1e9:.2f} nm")
print(f"film relative permittivity = {eps_film:.0f}")
print(f"transfer cost = {gap_V:.1f} eV")
print("UNCOMPENSATED FILM")
print(f"plane charge sigma = {sigma*100:.1f} uC/cm2")
print(f"unscreened potential per cell = {bare_growth:.2f} V")
print(f"point-ion sum, 1 cell, unscreened = {ion_drop[1]:.2f} V")
print(f"point-ion sum, 2 cells, unscreened = {ion_drop[2]:.2f} V")
print(f"screened potential per cell = {per_cell:.3f} V")
print(f"mean field in film = {field_mean*1e-8:.1f} MV/cm")
print("COMPENSATION")
print(f"cancelling charge q* = {q_star*100:.1f} uC/cm2")
print(f"q* per surface cell = {q_star*a**2/e:.2f} electrons")
print(f"q* as sheet density = {q_star/e*1e-4:.2e} cm^-2")
print(f"step left at q* = {drop_formula(9, c/2, eps_film, q_star):.3f} V")
print(f"spring model: growth / rigid growth at q=0 = {spring_ratio:.3f}")
print("ONSET OF TRANSFER")
print(f"transfer cost / potential per cell = {onset:.2f} cells")
print(f"first whole number of cells with transfer = {n_on}")
print("cells | V without transfer (V) | V with transfer (V) | q/q*")
for n in (1, 2, 3, 4, 5, 6, 10, 20, 100):
    qn = transferred(n)
    print(f"{n:4d} | {drop_formula(n, c/2, eps_film):7.2f} | "
          f"{drop_formula(n, c/2, eps_film, qn):5.2f} | {qn/q_star:.3f}")
print(f"NEGLECTED EFFECTS (rough), film of {n_on} cells")
print(f"transferred density, no filling energy = {q_on/e*1e-4:.2e} cm^-2")
print(f"electron mass in gas = {mass/m_e:.1f} m_e, one band")
print(f"transferred density with filling = {q_on_fill/e*1e-4:.2e} cm^-2")
fermi = math.pi * hbar**2 / (mass * e**2)
print(f"filling energy at that density = {fermi*q_on_fill:.3f} eV")
print(f"filling energy at full q* = {fermi*q_star:.2f} eV")
depth, eps_sub = 2e-9, 300.0
print(f"gas depth = {depth*1e9:.0f} nm, substrate permittivity = {eps_sub:.0f}")
print(f"substrate drop, no-filling density = {q_on*depth/(eps0*eps_sub):.3f} V")
eps_inf = 4.0
ion_shift = q_star * (eps_film - eps_inf) / eps_film * a**2 * c / (6 * e)
print(f"electronic permittivity = {eps_inf:.0f}")
print(f"cation-oxygen shift without transfer = {ion_shift*1e9:.3f} nm")
print(f"that shift / repeat length = {100*ion_shift/c:.1f} %")
breakdown = 1e9
print(f"rough breakdown field = {breakdown*1e-8:.0f} MV/cm")
print(f"film field / breakdown field = {field_mean/breakdown:.1f}")
barrier, tunnel_mass, attempts = 2.8 * e, 0.5 * m_e, 1e13
width = (n_on - 0.5) * c
exponent = 2 * width * math.sqrt(2 * tunnel_mass * barrier) / hbar
print(f"barrier {barrier/e:.1f} eV, {width*1e9:.2f} nm, "
      f"mass {tunnel_mass/m_e:.1f} m_e, attempts {attempts:.0e} 1/s")
print(f"tunnelling exponent = {exponent:.1f}")
print(f"tunnelling rate = {attempts*math.exp(-exponent):.0e} 1/s")
print(f"thermal energy at 300 K = {k_B*300/e:.3f} eV")
for eps_try in (20.0, 28.0):
    print(f"onset for permittivity {eps_try:.0f} = "
          f"{gap_V/drop_formula(1, c/2, eps_try):.2f} cells")
print("PASS")
```

Output:

```
INPUTS (rough typical values, LaAlO3 on SrTiO3)
in-plane lattice constant a = 0.39 nm
repeat length c = 0.38 nm; R1 = R2 = 0.19 nm
film relative permittivity = 24
transfer cost = 3.2 eV
UNCOMPENSATED FILM
plane charge sigma = 105.3 uC/cm2
unscreened potential per cell = 22.60 V
point-ion sum, 1 cell, unscreened = 22.60 V
point-ion sum, 2 cells, unscreened = 45.21 V
screened potential per cell = 0.942 V
mean field in film = 24.8 MV/cm
COMPENSATION
cancelling charge q* = 52.7 uC/cm2
q* per surface cell = 0.50 electrons
q* as sheet density = 3.29e+14 cm^-2
step left at q* = 0.471 V
spring model: growth / rigid growth at q=0 = 0.727
ONSET OF TRANSFER
transfer cost / potential per cell = 3.40 cells
first whole number of cells with transfer = 4
cells | V without transfer (V) | V with transfer (V) | q/q*
   1 |    0.94 |  0.94 | 0.000
   2 |    1.88 |  1.88 | 0.000
   3 |    2.83 |  2.83 | 0.000
   4 |    3.77 |  3.20 | 0.172
   5 |    4.71 |  3.20 | 0.356
   6 |    5.65 |  3.20 | 0.473
  10 |    9.42 |  3.20 | 0.695
  20 |   18.84 |  3.20 | 0.851
 100 |   94.18 |  3.20 | 0.971
NEGLECTED EFFECTS (rough), film of 4 cells
transferred density, no filling energy = 5.66e+13 cm^-2
electron mass in gas = 0.7 m_e, one band
transferred density with filling = 4.22e+13 cm^-2
filling energy at that density = 0.144 eV
filling energy at full q* = 1.12 eV
gas depth = 2 nm, substrate permittivity = 300
substrate drop, no-filling density = 0.068 V
electronic permittivity = 4
cation-oxygen shift without transfer = 0.026 nm
that shift / repeat length = 6.9 %
rough breakdown field = 10 MV/cm
film field / breakdown field = 2.5
barrier 2.8 eV, 1.33 nm, mass 0.5 m_e, attempts 1e+13 1/s
tunnelling exponent = 16.1
tunnelling rate = 1e+06 1/s
thermal energy at 300 K = 0.026 eV
onset for permittivity 20 = 2.83 cells
onset for permittivity 28 = 3.96 cells
PASS
```
